# Tension and gap of a touch-mode gauge from its sag and contact circles

**Student:** A circular silicon nitride membrane of radius $a$ = 250 µm is stretched above an oxide-covered electrode. At a pressure difference $p_s$ = 4.00 kPa it hangs free, and its centre sags by $w_s$ = 735 nm. At four higher pressures it lies on the oxide over a circle of radius $b$:

| $p$ (kPa) | $b$ (µm) |
|---|---|
| 8.00 | 52 |
| 12.0 | 101 |
| 20.0 | 140 |
| 40.0 | 174 |

The readings are made for the exercise and rounded. How can circles tell me the tension and the gap?

**Lecturer:** Through a model. Take a uniform tension $N$ per length that deflection does not change, small slopes and no bending stiffness. The oxide is a rigid, flat, frictionless, non-adhesive floor a distance $g$ below the rim, and no electric force acts. With the deflection $w(r)$ counted toward the floor, force balance on the free part reads

$$\frac{N}{r}\frac{d}{dr}\left(r\frac{dw}{dr}\right)=-p,\qquad w(a)=0.$$

Before contact the regular solution is $w=p(a^2-r^2)/4N$. The sag therefore gives the tension, and the centre first touches at a pressure $p_0$:

$$N=\frac{p_sa^2}{4w_s},\qquad p_0=\frac{4Ng}{a^2}.$$

**Student:** After contact I have $w(b)=g$, but $b$ is a new unknown. You can't demand a smooth edge: without bending stiffness nothing forbids a kink.

**Lecturer:** The floor forbids it. A positive slope $w'$ just outside $b$ would take the membrane into the oxide. A negative slope would let the tension lift the contact edge with the force $2\pi bN|w'|$, and a floor without adhesion cannot pull back. So $w'(b)=0$, and one integration gives

$$w'=-\frac{p}{2N}\left(r-\frac{b^2}{r}\right).$$

This is negative for $r>b$, so the free ring stays clear of the floor. Integrating from $b$ to $a$ gives the contact law

$$\frac{4Ng}{p}=a^2-b^2-2b^2\ln\frac{a}{b}.$$

With $x=b/a$ it becomes

$$p_0=p\,f(x),\qquad f(x)=1-x^2+2x^2\ln x.$$

Since $f'=4x\ln x<0$, $f$ falls from 1 at $x\to0$ to 0 at $x=1$. Each $p>p_0$ thus has one contact radius.

**Student:** Four radii and two unknowns, then. I can drop the sag.

**Lecturer:** You can't. Doubling $N$ and halving $g$ leaves every radius unchanged. The radii fix $p_0$, the sag fixes $N$, and together they give

$$g=w_s\frac{p_0}{p_s}.$$

**Student:** Each row gives its own $p_0$. I would trust the largest circle most, because its radius has the smallest relative error.

**Lecturer:** Carry the error through first. Each radius has an independent standard uncertainty $\sigma_b$ = 1 µm. To first order, for $\sigma_b$ small against $b$ and $a-b$,

$$\frac{\delta p_0}{p_0}=-S\,\frac{\delta b}{a},\qquad S=-\frac{f'}{f}=\frac{4x\ln(1/x)}{f(x)}.$$

Row $i$ yields an estimate $p_{0,i}$ with relative uncertainty $s_i=S_i\sigma_b/a$:

| $x$ | $f$ | $p_{0,i}$ (kPa) | $S_i$ | $s_i$ (%) |
|---|---|---|---|---|
| 0.208 | 0.821 | 6.57 | 1.59 | 0.64 |
| 0.404 | 0.541 | 6.49 | 2.71 | 1.08 |
| 0.560 | 0.323 | 6.45 | 4.02 | 1.61 |
| 0.696 | 0.164 | 6.58 | 6.13 | 2.45 |

Your largest circle gives the least precise estimate. Minimising $\chi^2=\sum_i(\ln p_{0,i}-\ln p_0)^2/s_i^2$ gives the weighted mean and its relative uncertainty $s_0$:

$$\ln p_0=\frac{\sum_i s_i^{-2}\ln p_{0,i}}{\sum_i s_i^{-2}},\qquad s_0=\Big(\sum_i s_i^{-2}\Big)^{-1/2}.$$

The result is $p_0$ = 6.54 kPa with $s_0$ = 0.51 %. The smallest circle carries 64 % of the weight.

**Student:** An average comes out even if the law is wrong.

**Lecturer:** But the rows need not agree. Four estimates of one constant leave three degrees of freedom, so the expected $\chi^2$ is 3 if the law and the uncertainties hold. We find 1.6, and each estimate lies within its own uncertainty of the mean. Without the logarithmic term in $f$, the estimates would run from 7.65 to 20.6 kPa.

**Student:** Agreement won't reveal a wrong scale factor in the pressure meter or the microscope.

**Lecturer:** Correct, so include both. Let all pressures share a relative error $\epsilon_p$, and all lateral lengths, $a$ included, a relative error $\epsilon_\ell$. The sag has its own error $\delta w_s$, and the scatter of the radii puts an error $\eta$ into $\ln p_0$, with standard deviation $s_0$. The lateral scale cancels in $x$, and the pressure scale cancels in $p_0/p_s$. Hence, to first order,

$$\frac{\delta N}{N}=\epsilon_p+2\epsilon_\ell-\frac{\delta w_s}{w_s},\qquad \frac{\delta g}{g}=\frac{\delta w_s}{w_s}+\eta.$$

Neither calibration affects the gap. The exercise gives standard uncertainties $\sigma_p$ = 1 % for $\epsilon_p$, $\sigma_\ell$ = 0.5 % for $\epsilon_\ell$ and $\sigma_w$ = 5 nm for the sag. Taking the four errors as independent, we add their contributions in quadrature. The model's parameters are then

$N$ = (85.0 ± 1.3) N/m and $g$ = (1202 ± 10) nm.

**Student:** Those are 1.6 % and 0.85 %. So the product $Ng$ in the contact law is uncertain by their quadrature sum, 1.78 %.

**Lecturer:** No, they are correlated. The sag error enters them with opposite signs, so their relative errors have the covariance $-(\sigma_w/w_s)^2$, a correlation coefficient of -0.35. In the product the sag error cancels:

$$\frac{\sigma_{Ng}}{Ng}=\sqrt{\sigma_p^2+4\sigma_\ell^2+s_0^2},$$

which is 1.50 %. A better sag reading would sharpen $N$ and $g$ separately and leave the uncertainty of their product unchanged.